# Saturated Injection Velocity of a Ballistic Two-Dimensional Transistor, part 1

(Sections cited here and not found follow in the second part.)

## 1. The injection velocity and its limits

An estimate of a transistor's on-current per unit width multiplies the sheet charge at the top of the source barrier by a mean velocity,

$$
\frac{I}{W}=q\,n\,v .
$$

The practical decision is which velocity to insert. A constant thermal velocity is convenient, but it fails once the electrons at the barrier become degenerate. For the In$_2$O$_3$ channel treated below, at a density of $10^{13}$ cm$^{-2}$ and 300 K, the thermal value is $1.20\times10^7$ cm/s, while the ballistic average is $2.79\times10^7$ cm/s. At fixed density the choice changes the calculated current by a factor of 2.3. If a Fermi velocity is used instead, a second decision follows: whether it belongs to an equilibrium electron gas or to one in which half of the directions of motion are empty.

### Assumptions and conventions

The channel runs along $x$ from source to drain, and $y$ is the width direction. Velocities toward the drain are positive. The electrical current of electrons has the opposite sign, so $I$ denotes its magnitude. The following assumptions define the model.

**A1, band.** One subband is occupied. Its energy is

$$
E=E_1(x)+\frac{\hbar^2(k_x^2+k_y^2)}{2m},
$$

with two spin states for each wavevector and no further valley degeneracy.

**A2, barrier.** The subband edge $E_1(x)$ depends on $x$ alone and has its maximum at $x=0$. Its value there is written $E_1$. Electrons follow classical trajectories, without tunnelling or reflection above the barrier.

**A3, ballistic motion.** No electron scatters between the contacts.

**A4, contacts.** Source and drain absorb all arriving electrons and emit electrons with equilibrium Fermi distributions at temperature $T$ and Fermi levels $E_{FS}$ and $E_{FD}=E_{FS}-qV_D$. The voltage $V_D$ is internal: it excludes voltage lost in the contacts.

**A5, saturation.** The drain bias is large enough that the drain's contribution at $x=0$ can be neglected.

Define

$$
\eta=\frac{E_{FS}-E_1}{k_BT},\qquad
N_{2D}=\frac{mk_BT}{\pi\hbar^2},
$$

and the normalized Fermi integral

$$
F_j(\eta)=\frac{1}{\Gamma(j+1)}
\int_0^\infty\frac{x^j\,dx}{1+e^{x-\eta}},\qquad j>-1 .
$$

In this integral $x$ is a dimensionless energy, not a position. The normalization matters because it fixes the numerical prefactor of the velocity.

### Theorem

Under A1–A5, the mean velocity at the barrier top is

$$
\boxed{v_{\rm inj}=\sqrt{\frac{2k_BT}{\pi m}}\,
\frac{F_{1/2}(\eta)}{F_0(\eta)}}.
$$

When $\eta\to\infty$,

$$
\boxed{v_{\rm inj}\to\frac{4v_F}{3\pi}},\qquad
v_F=\sqrt{\frac{2(E_{FS}-E_1)}{m}} .
$$

Here $v_F$ is the speed at the edge of the source-filled half disc in wavevector space. The theorem gives velocity as a function of $\eta$; the gate electrostatics must supply either $\eta$ or the density.

### Lemma 1: the contacts determine the occupation

At $x=0$, states with $k_x>0$ have the source Fermi occupation and states with $k_x<0$ have the drain Fermi occupation.

**Proof.** The potential does not depend on $y$, so $k_y$ is conserved. Total energy $E$ is also conserved. The kinetic energy of motion along $x$ is therefore

$$
K_x(x)=E-E_1(x)-\frac{\hbar^2k_y^2}{2m}.
$$

Subtracting its value at the barrier top gives

$$
K_x(x)=K_x(0)+[E_1(0)-E_1(x)]\geq K_x(0).
$$

The bracket is nonnegative because $E_1(0)$ is the maximum. A state with $k_x>0$ at the top has $K_x(0)>0$. Followed backward in time, it moves toward the source and meets no turning point, since $K_x$ never reaches zero. It must have come from the source.

The steady, collisionless Boltzmann equation is

$$
v_x\frac{\partial f}{\partial x}
-\frac{1}{\hbar}\frac{dE_1}{dx}\frac{\partial f}{\partial k_x}=0.
$$

Since $\dot x=v_x$ and $\hbar\dot k_x=-dE_1/dx$, the left side is the rate of change of $f$ along a trajectory. The occupation is thus constant along the trajectory. At conserved energy $E$, it equals

$$
f_S=\frac{1}{1+e^{(E-E_{FS})/k_BT}} .
$$

The same argument traces states with $k_x<0$ back to the drain. The line $k_x=0$ has zero area and contributes neither density nor flux. $\square$

**Remark on slow electrons.** An electron that just clears the barrier is slow at its top even if it was fast in the source. It therefore spends longer there and contributes more to the density. If $k_s$ is its longitudinal wavevector in the source, energy conservation gives $k_x^2=k_s^2-\text{constant}$ and hence $k_x\,dk_x=k_s\,dk_s$. The factor $k_s/k_x$ in $dk_x=(k_s/k_x)dk_s$ is the ratio of the two speeds. It expresses the same accumulation of slow electrons. Direct integration over source states was tested for barriers of $2k_BT$ with $\eta=-1$ and $5k_BT$ with $\eta=6$. Density and velocity agreed with the formulas below within a relative tolerance of $10^{-6}$.

### Lemma 2: density of one stream

The source-filled states at $x=0$ contribute

$$
n_+=\frac{N_{2D}}{2}F_0(\eta),\qquad
F_0(\eta)=\ln(1+e^\eta).
$$

**Proof.** Each spin has one state per area $(2\pi)^2$ of wavevector space, per unit area of the sample. Thus

$$
n_+=2\int_{k_x>0}\frac{d^2k}{(2\pi)^2}f_S .
$$

Use polar coordinates, $k_x=k\cos\theta$. The positive half plane spans $-\pi/2<\theta<\pi/2$, an angle of $\pi$, so

$$
n_+=\frac{2\pi}{4\pi^2}\int_0^\infty k f_S\,dk
=\frac{1}{2\pi}\int_0^\infty k f_S\,dk .
$$

Let $\varepsilon=\hbar^2k^2/(2m)$ be kinetic energy at the barrier top. Then $k\,dk=(m/\hbar^2)d\varepsilon$. Setting $\varepsilon=xk_BT$ gives

$$
n_+=\frac{mk_BT}{2\pi\hbar^2}
\int_0^\infty\frac{dx}{1+e^{x-\eta}}
=\frac{N_{2D}}2F_0(\eta).
$$

The last integral is elementary because

$$
\frac{1}{1+e^{x-\eta}}
=-\frac{d}{dx}\ln(1+e^{\eta-x}).
$$

The logarithm vanishes at infinity and equals $\ln(1+e^\eta)$ at $x=0$. $\square$

### Lemma 3: flux of one stream

The source-filled states carry the particle flux

$$
J_+=\frac{N_{2D}}2
\sqrt{\frac{2k_BT}{\pi m}}\,F_{1/2}(\eta).
$$

**Proof.** Insert $v_x=(\hbar k/m)\cos\theta$ into the state integral:

$$
J_+=\frac{2}{4\pi^2}
\int_{-\pi/2}^{\pi/2}\cos\theta\,d\theta
\int_0^\infty k\,\frac{\hbar k}{m}f_S\,dk .
$$

The angular integral is 2. In the energy integral, the speed is $\hbar k/m=\sqrt{2\varepsilon/m}$. Therefore

$$
J_+=\frac{1}{\pi^2}\frac{m}{\hbar^2}
\int_0^\infty\sqrt{\frac{2\varepsilon}{m}}\,f_S\,d\varepsilon .
$$

With $\varepsilon=xk_BT$, the integral supplies $(k_BT)^{3/2}\Gamma(3/2)F_{1/2}$. Since $\Gamma(3/2)=\sqrt\pi/2$,

$$
J_+=\frac{m}{\pi^2\hbar^2}\sqrt{\frac2m}
(k_BT)^{3/2}\frac{\sqrt\pi}{2}F_{1/2}.
$$

Taking out $N_{2D}/2=mk_BT/(2\pi\hbar^2)$ leaves

$$
\frac2\pi\,\frac{\sqrt\pi}{2}\sqrt{\frac{2k_BT}{m}}
=\sqrt{\frac{2k_BT}{\pi m}},
$$

which is the stated prefactor. $\square$

### Proof of the finite-temperature formula

Write $\eta_S=\eta$ and $\eta_D=\eta-qV_D/(k_BT)$. The drain stream has the same density and flux formulas, but its flux points toward the source. Densities add and fluxes subtract:

$$
v=\sqrt{\frac{2k_BT}{\pi m}}\,
\frac{F_{1/2}(\eta_S)-F_{1/2}(\eta_D)}
{F_0(\eta_S)+F_0(\eta_D)} .
$$

For any real $\eta_D$, $1/(1+e^{x-\eta_D})\leq e^{\eta_D-x}$. Substitution in the definition gives $0<F_j(\eta_D)\leq e^{\eta_D}$. Both drain terms therefore vanish as $\eta_D\to-\infty$, and the boxed velocity follows. $\square$

The factor $N_{2D}/2$ has cancelled. Spin and valley degeneracy would also cancel at fixed $\eta$ if all valleys had the same isotropic mass. They would not drop out at fixed density, because they change the $\eta$ needed to hold that density.

Direct integration over a Cartesian half plane of states was tested at six values of $\eta$ from $-12$ to 40. It reproduced density and velocity within a relative tolerance of $10^{-6}$.

### The nondegenerate limit

For $\eta\to-\infty$, expand the Fermi occupation as

$$
\frac1{1+e^{x-\eta}}=e^{\eta-x}-e^{2(\eta-x)}+\cdots .
$$

The substitution $u=2x$ in the second term produces $2^{-(j+1)}$. Hence

$$
F_j=e^\eta-2^{-(j+1)}e^{2\eta}+\cdots,
$$

$$
\frac{F_{1/2}}{F_0}
=1+\left(\frac12-\frac1{2^{3/2}}\right)e^\eta+\cdots .
$$

The ratio tends to one and the velocity to $\sqrt{2k_BT/(\pi m)}$. The first correction is positive: Pauli exclusion begins to push electrons into faster states.

### Lemma 4 and the degenerate limit

For $\eta\to\infty$,

$$
F_{1/2}(\eta)=\frac{4\eta^{3/2}}{3\sqrt\pi}
\left[1+\frac{\pi^2}{8\eta^2}+O(\eta^{-4})\right].
$$

**Proof.** Let $f=1/(1+e^{x-\eta})$. Integration by parts gives

$$
F_{1/2}=\frac1{\Gamma(5/2)}
\int_0^\infty x^{3/2}\left(-\frac{df}{dx}\right)dx ,
$$

since the boundary terms vanish. Put $u=x-\eta$. The weight $-df/dx=e^u/(1+e^u)^2$ is even in $u$ and sharply peaked at $u=0$. Near that peak,

$$
(\eta+u)^{3/2}=\eta^{3/2}
\left[1+\frac{3u}{2\eta}+\frac{3u^2}{8\eta^2}+\cdots\right].
$$

Extending the lower limit from $-\eta$ to $-\infty$ in each moment makes an exponentially small error. The total weight is one, and odd moments vanish. The second moment is

$$
\begin{aligned}
\int_{-\infty}^{\infty}\frac{u^2e^u}{(1+e^u)^2}\,du
&=2\sum_{s=1}^\infty(-1)^{s-1}s
\int_0^\infty u^2e^{-su}\,du\\
&=4\sum_{s=1}^\infty\frac{(-1)^{s-1}}{s^2}
=\frac{\pi^2}{3}.
\end{aligned}
$$

Here the inner integral is $2/s^3$ and the alternating sum is $\pi^2/12$. Multiplication by $3/(8\eta^2)$ gives the correction $\pi^2/(8\eta^2)$. The factor $\Gamma(5/2)=3\sqrt\pi/4$ completes the proof. $\square$

Also, $F_0=\eta+\ln(1+e^{-\eta})$, which differs from $\eta$ by an exponentially small amount. The velocity becomes

$$
v_{\rm inj}\simeq
\sqrt{\frac{2k_BT}{\pi m}}\,
\frac{4\sqrt\eta}{3\sqrt\pi}
\left(1+\frac{\pi^2}{8\eta^2}\right)
=\frac{4v_F}{3\pi}
\left(1+\frac{\pi^2}{8\eta^2}\right).
$$

The last equality uses $v_F=\sqrt{2\eta k_BT/m}$. Taking $\eta\to\infty$ proves the second statement of the theorem. $\square$

## 2. Density, bias, scattering and an In$_2$O$_3$ channel

The symbols carried forward are the barrier-top density $n$, the mass $m$, $\eta=(E_{FS}-E_1)/(k_BT)$, and $N_{2D}=mk_BT/(\pi\hbar^2)$. At saturation,

$$
n=\frac{N_{2D}}2F_0(\eta),\qquad
v_{\rm inj}=v_T\frac{F_{1/2}(\eta)}{F_0(\eta)},\qquad
v_T=\sqrt{\frac{2k_BT}{\pi m}} .
$$

The degenerate limit is $4v_F/(3\pi)$, where $v_F$ is the edge speed of the half-filled disc. Bias $V_D$ is internal, and velocities are directed from source to drain.

### Corollary: two Fermi velocities at one density

At zero temperature, the limit is the mean $x$ velocity of a uniformly filled half disc. With Fermi wavevector $k_F$,

$$
\langle k_x\rangle=
\frac{\int_{-\pi/2}^{\pi/2}\cos\theta\,d\theta
\int_0^{k_F}k^2dk}{\pi k_F^2/2}
=\frac{2k_F^3/3}{\pi k_F^2/2}
=\frac{4k_F}{3\pi}.
$$

The mean speed is $2v_F/3$, and averaging over forward directions contributes the further factor $2/\pi$.

Including spin, the half disc holds

$$
n=2\frac{\pi k_F^2/2}{(2\pi)^2}=\frac{k_F^2}{4\pi}.
$$

An equilibrium gas fills a whole disc, so its density is $n=k_{F,\rm eq}^2/(2\pi)$. Equating densities gives $k_F=\sqrt2\,k_{F,\rm eq}$. Thus, at zero temperature,

$$
v_{\rm inj}=\frac{4v_F}{3\pi}
=\frac{4\sqrt2}{3\pi}v_{F,\rm eq}
=\frac{8\hbar}{3m}\sqrt{\frac n\pi}.
$$

The last form follows from $v_F=\hbar\sqrt{4\pi n}/m$. Inserting the equilibrium velocity into the factor $4/(3\pi)$ would underestimate the result by $\sqrt2$. Counting discrete states gives mean wavevectors of 0.4244 in units of $k_F$ and 0.6002 in units of $k_{F,\rm eq}$, in agreement with the two coefficients.

Since $I/W=qnv_{\rm inj}$, the ballistic, zero-temperature current is proportional to $n^{3/2}/m$.

### Remark: what counts as saturation

Suppose the gate holds $n$ fixed while $V_D$ changes. At zero temperature let $\varepsilon_S$ and $\varepsilon_D=\varepsilon_S-qV_D$ be the source and drain Fermi energies above $E_1$. While both are positive, density conservation requires

$$
\varepsilon_S+\varepsilon_D=2\varepsilon_0,
\qquad
\varepsilon_S=\varepsilon_0+\frac{qV_D}{2},
\qquad
\varepsilon_D=\varepsilon_0-\frac{qV_D}{2},
$$

where $\varepsilon_0$ is the equilibrium Fermi energy. The drain stream disappears at $qV_D=2\varepsilon_0$, which is the saturated value of $E_{FS}-E_1$. At finite temperature an exponential tail remains, so close approach to saturation needs additional bias, typically a few $k_BT/q$, depending on the degeneracy and the accuracy required. A bias of a few $k_BT/q$ alone is enough in a nondegenerate channel, but not in a strongly degenerate one.

The ballistic injection velocity now follows from $\eta$ or from the density, with its nondegenerate and degenerate limits and the bias needed for saturation. What remains is to allow for scattered electrons that return to the barrier, to obtain the mean free path from the mobility, and to work through an In$_2$O$_3$ channel with estimates of the neglected effects.
